\section*{Two statically screened vertices for nonadiabatic and subspace corrections}

\subsection*{Statement}

Let $X$ be a phonon coordinate of a metal and $g_b$ the bare vertex, that is, the change of the electrons' potential energy per unit $X$ caused directly by the moving ions. The noninteracting density response is $\chi_0$, the electron--electron interaction is $v$, and the statically screened vertex of a reference state $s$ is
\begin{equation}
g_s=(1-v\chi_{0s})^{-1}g_b .
\end{equation}
If $\chi_{0s}$ is replaced by $\chi_0'=\chi_{0s}+\delta\chi_0$, with $v$ and $g_b$ unchanged, the electronic part $\Pi$ of the force constant changes by
\begin{equation}
\Pi'-\Pi_s=g_s^{T}\,\delta\chi_0\,g_s+O(\delta\chi_0^2).
\end{equation}
Both vertices are those of the reference state. The change $\delta\chi_0$ may come from a finite phonon frequency, from another electron temperature, or from transitions in an active subspace that are added, removed or treated differently.

The remainder has the closed form
\begin{equation}
R=g_s^{T}\,\delta\chi_0\,W'\,\delta\chi_0\,g_s,\qquad
W'=(1-v\chi_0')^{-1}v .
\end{equation}

\textbf{Landau damping in jellium.} Take a longitudinal acoustic phonon of wavevector $q$ and static frequency $\omega_s$ in a jellium with Fermi velocity $v_F$ and static dielectric function $1+\kappa$. The change from static to dynamic response gives the amplitude damping rate
\begin{equation}
\gamma=\frac{\pi}{4}\,\frac{\kappa}{1+\kappa}\,\frac{\omega_s^2}{q v_F},
\end{equation}
to first order in $\delta\chi_0$, at zero temperature, for $q\ll k_F$ and $\omega_s<qv_F$, where $k_F$ is the Fermi wavevector.

\subsection*{Conventions}

Densities and potentials are column vectors in a real orthonormal basis, and $T$ denotes transposition without complex conjugation. Time dependence is $e^{-i\omega t}$ and responses are retarded. With real orbitals $\psi_m$ of energy $\epsilon_m$ and occupation $f_m$,
\begin{equation}
\chi_0(\mathbf r,\mathbf r')=2\sum_{mn}L_{mn}\,
\psi_m(\mathbf r)\psi_n(\mathbf r)\psi_n(\mathbf r')\psi_m(\mathbf r'),\quad
L_{mn}=\frac{f_m-f_n}{\epsilon_m-\epsilon_n+\hbar\omega+i0^+},
\end{equation}
where the factor 2 counts spin. This $\chi_0$ is symmetric, and so is $v$.

The induced density per unit $X$ is called $n$. It responds to the bare vertex plus its own potential:
\begin{equation}
n=\chi_0(g_b+vn)=\chi g_b,\qquad \chi=(1-\chi_0v)^{-1}\chi_0 .
\end{equation}
The coupling energy of a density $\rho$ to the displacement is $Xg_b^{T}\rho$, so the induced density exerts the force $-g_b^{T}nX$ on the coordinate. Its contribution to the force constant is therefore
\begin{equation}
\Pi=g_b^{T}n=g_b^{T}\chi g_b .
\end{equation}
Direct ion--ion forces and the coupling of the unperturbed density to second-order displacements are counted outside $\Pi$.

An order in $\delta\chi_0$ is defined by replacing $\delta\chi_0$ with $\lambda\,\delta\chi_0$ and expanding in $\lambda$.

\subsection*{First derivation: a stationary functional of the density}

For a trial density $n$ define
\begin{equation}
F[n;\chi_0]=(g_b+vn)^{T}\chi_0(g_b+vn)-n^{T}vn .
\end{equation}
The density and the response are separate arguments. Since $\chi_0$ and $v$ are symmetric, the gradient at fixed $\chi_0$ is
\begin{equation}
\frac{\partial F}{\partial n}=2v\left[\chi_0(g_b+vn)-n\right].
\end{equation}
It vanishes at the self-consistent density. There the value of the functional is
\begin{equation}
F=(g_b+vn)^{T}n-n^{T}vn=g_b^{T}n=\Pi .
\end{equation}

In the reference state the self-consistent density is $n_s=\chi_{0s}g_s$, with $g_s=g_b+vn_s$. Insert this density into the functional that belongs to the new response:
\begin{equation}
F[n_s;\chi_0']=g_s^{T}\chi_0'g_s-n_s^{T}vn_s
=\Pi_s+g_s^{T}\,\delta\chi_0\,g_s .
\end{equation}
The second term keeps the density $n_s$ of the reference state and cancels from the difference.

It remains to compare $F[n_s;\chi_0']$ with $\Pi'=F[n';\chi_0']$, where $n'$ is self-consistent with $\chi_0'$. Let $\Delta=n'-n_s$. Subtracting the two self-consistency equations gives
\begin{equation}
\Delta=\chi_0'v\Delta+\delta\chi_0\,g_s,
\qquad
\Delta=(1-\chi_0'v)^{-1}\delta\chi_0\,g_s .
\end{equation}
The functional is quadratic in $n$ and stationary at $n'$. Its expansion about $n'$ therefore has no linear term and ends with the quadratic one:
\begin{equation}
F[n_s;\chi_0']=\Pi'+\Delta^{T}(v\chi_0'v-v)\Delta .
\end{equation}
Hence
\begin{equation}
\Pi'=F[n_s;\chi_0']+\Delta^{T}v(1-\chi_0'v)\Delta
=F[n_s;\chi_0']+\Delta^{T}v\,\delta\chi_0\,g_s .
\end{equation}
With $\Delta^{T}=g_s^{T}\delta\chi_0(1-v\chi_0')^{-1}$ the last term is $R$. It contains $\delta\chi_0$ twice, which proves the statement.

\subsection*{Second derivation: factorising the difference of two responses}

This route starts from the two interacting responses and uses no variational property. The identity $(1-\chi_0v)\chi_0=\chi_0(1-v\chi_0)$ allows the inverse to be written on either side of $\chi_0$:
\begin{equation}
\chi'=(1-\chi_0'v)^{-1}\chi_0',\qquad
\chi_s=\chi_{0s}(1-v\chi_{0s})^{-1}.
\end{equation}
Take the left inverse and the right inverse out of the difference:
\begin{equation}
\chi'-\chi_s=(1-\chi_0'v)^{-1}
\left[\chi_0'(1-v\chi_{0s})-(1-\chi_0'v)\chi_{0s}\right]
(1-v\chi_{0s})^{-1}.
\end{equation}
The products $\chi_0'v\chi_{0s}$ in the bracket cancel and leave $\chi_0'-\chi_{0s}=\delta\chi_0$. Multiplication by $g_b^{T}$ and $g_b$ yields
\begin{equation}
\Pi'-\Pi_s=g'^{T}\,\delta\chi_0\,g_s,\qquad
g'=(1-v\chi_0')^{-1}g_b .
\end{equation}
One vertex is screened by the new response and the other by the reference response.

To express $g'$ through $g_s$, introduce the statically screened interaction $W_s=(1-v\chi_{0s})^{-1}v$. Then
\begin{equation}
1-v\chi_0'=(1-v\chi_{0s})(1-W_s\,\delta\chi_0),
\qquad
g'=(1-W_s\,\delta\chi_0)^{-1}g_s .
\end{equation}
Expansion of the inverse gives $g'=g_s+W_s\,\delta\chi_0\,g_s+O(\delta\chi_0^2)$, and therefore
\begin{equation}
\Pi'-\Pi_s=g_s^{T}\,\delta\chi_0\,g_s
+g_s^{T}\,\delta\chi_0\,W_s\,\delta\chi_0\,g_s+O(\delta\chi_0^3).
\end{equation}
The first term is the stated result.

The same expansion rules out the combination of one bare and one static vertex. Its difference from the correct first-order term is
\begin{equation}
(g_b-g_s)^{T}\,\delta\chi_0\,g_s=-n_s^{T}v\,\delta\chi_0\,g_s ,
\end{equation}
which is itself of first order in $\delta\chi_0$.

\subsection*{What each route assumes}

\textbf{Both routes} assume linear response, the same $v$ and $g_b$ in the two states, and invertible matrices $1-v\chi_{0s}$ and $1-v\chi_0'$. The interaction $v$ enters as a symmetric matrix, so a symmetric exchange--correlation kernel may be added to it if that kernel is also the same in both states.

\textbf{The functional route} assumes in addition that $\chi_{0s}$, $\chi_0'$ and $v$ are symmetric. This symmetry makes the gradient vanish at the self-consistent density. The responses may be complex: stationarity means a vanishing gradient, not a minimum. No power series is summed, and the remainder $R$ holds for any size of $\delta\chi_0$.

\textbf{The factorisation route} needs no symmetry for the difference $\chi'-\chi_s$. Symmetry enters when the left factor $g_b^{T}(1-\chi_0'v)^{-1}$ is identified with $g'^{T}$. Without it, the left vertex is a separate quantity, to be computed from this factor. The expansion in powers of $W_s\,\delta\chi_0$ converges if all eigenvalues of this matrix have modulus below 1.

\subsection*{Reduction to an active subspace}

Suppose that the orbitals are fixed and that $L_{mn}$ changes just for pairs with both states in a subspace $A$. All other pairs cancel in $\delta\chi_0$, and
\begin{equation}
g_s^{T}\,\delta\chi_0\,g_s=2\sum_{m,n\in A}\delta L_{mn}\,(g_{mn})^2,
\qquad g_{mn}=\int\psi_m\,g_s\,\psi_n\,d^3r .
\end{equation}
The sum runs over $A$, while $g_s$ contains the screening by all transitions of the reference state.

\subsection*{Proof of the damping formula}

\textbf{Vertex and force constant.} Let ions of mass $M$, charge $Ze$ and density $n_i$ form a continuous charged fluid in a neutral system with electron density $n_e=Zn_i$. In a volume with $N$ ions, the displacement along $\mathbf q$ is $X\sqrt{2/N}\,\sin(\mathbf q\cdot\mathbf r)$, which gives the kinetic energy $M\dot X^2/2$. The ion density changes by $-\sqrt{n_i}\,qX$ times the normalised cosine. With $v=e^2/(\varepsilon_0q^2)$,
\begin{equation}
g_b=Z\sqrt{n_i}\,q\,v,\qquad
M\Omega^2=Z^2n_iq^2v=\frac{Z^2n_ie^2}{\varepsilon_0},\qquad
g_b^2=M\Omega^2v ,
\end{equation}
where $M\Omega^2$ is the direct ion--ion force constant. The phonon frequency follows from $M\omega^2=M\Omega^2+\Pi(\omega)$.

\textbf{Electron response.} For $q\ll k_F$ at zero temperature the electrons at the Fermi surface respond. Let $x$ be the cosine of the angle between their velocity and $\mathbf q$, let $s=\omega/(qv_F)$, and let $N_F=3n_e/(2E_F)$ be the density of states for both spins at the Fermi energy $E_F$. Then
\begin{equation}
\chi_0=-\frac{N_F}{2}\int_{-1}^{1}\frac{x\,dx}{x-s-i0^+}
=-N_F\,[1+h(s)],\quad
h(s)=\frac{i\pi s}{2}-s\,\mathrm{artanh}\,s,
\end{equation}
for $0<s<1$. The static reference is $\chi_{0s}=-N_F$, so $\delta\chi_0=-N_Fh$.

\textbf{Two static vertices.} Set $\kappa=vN_F$. Then $g_s=g_b/(1+\kappa)$, and the static frequency is $\omega_s=\Omega/\sqrt{1+\kappa}$. The result gives
\begin{equation}
\delta\Pi=g_s^2\,\delta\chi_0=-M\omega_s^2\,a\,h(s),\qquad
a=\frac{\kappa}{1+\kappa}.
\end{equation}
Linearising $M\omega^2$ about $\omega_s$ gives the shift $\delta\omega=\delta\Pi/(2M\omega_s)$. With $\gamma=-\mathrm{Im}\,\delta\omega$ and $\mathrm{Im}\,h=\pi s/2$, the stated damping rate follows.

For $q\to0$, $\kappa$ grows without bound and $a\to1$. Since $N_F=3n_e/(mv_F^2)$ with electron mass $m$,
\begin{equation}
\frac{\gamma}{\omega_s}\to\frac{\pi}{4}\sqrt{\frac{Zm}{3M}} .
\end{equation}

\textbf{Size of the remainder.} Without expansion, the change of the force constant is $-M\omega_s^2\,ah/(1+ah)$. The first-order change thus deviates from it by the fraction $|ah|$.

\subsection*{Numbers for an aluminium-like jellium}

The model has an assumed electron density of 1.8 × 10²³ cm$^{-3}$, an assumed ion charge number of 3 and an ion mass of 27 amu. The phonon wavevector is 1 nm$^{-1}$. The values below belong to this model.

\begin{center}
\begin{tabular}{ll}
Fermi wavevector $k_F$ & 17.5 nm$^{-1}$\\
Fermi energy $E_F$ & 11.6 eV\\
Static screening $1+\kappa$ & 421\\
Phonon energy $\hbar\omega_s$ & 5.99 meV\\
Velocity ratio $s=\omega_s/(qv_F)$ & 0.00450\\
Relative damping $\gamma/\omega_s$ & 0.00353\\
Amplitude decay time $1/\gamma$ & 31.1 ps\\
Fractional remainder $|ah|$ & 0.00706
\end{tabular}
\end{center}

One bare and one static vertex would multiply the damping by $g_b/g_s=1+\kappa$, a factor of 421 here.

The full dispersion relation is $s^2[1+ah(s)]=s_0^2$, with $s_0=\omega_s/(qv_F)$ and $h$ continued analytically to complex $s$. With $b=\pi a/4$, its solution in powers of $s_0$ is
\begin{equation}
\frac{s}{s_0}=1-ib\,s_0+\frac{a-5b^2}{2}\,s_0^2-i(3ab-8b^3)\,s_0^3+O(s_0^4),
\end{equation}
and therefore
\begin{equation}
-\frac{\mathrm{Im}\,s}{\mathrm{Re}\,s}=b\,s_0\left[1+\frac{5a-11b^2}{2}\,s_0^2+O(s_0^3)\right].
\end{equation}
The leading term $b\,s_0$ is the first-order $\gamma/\omega_s$. The term in $s_0^2$ changes it by a fraction of −2 × 10⁻⁵ here.

An active subspace suffices for this damping. At zero temperature a pair of states separated by $\mathbf q$ contributes when one is occupied and the other empty. For $q<k_F$ their wavenumbers then lie between $k_F-q$ and $k_F+q$, so both energies lie within
\begin{equation}
\Delta E=\frac{\hbar^2(2k_Fq+q^2)}{2m}
\end{equation}
of the Fermi energy. Here $\Delta E$ is 1.37 eV. A shell of this half-width contains every transition in $\delta\chi_0$, while the two vertices keep the static screening of the whole electron gas.